# Growth rate of a dislocation spiral as a function of supersaturation

A screw dislocation ending on a crystal face leaves a step that cannot be used up: as the step advances it winds into a spiral, and each turn of the spiral adds one layer. The problem is to find how the growth rate \(R\), normal to the face, depends on the supersaturation, and to decide how far the result can be trusted.

**Setting.** Growth units of volume \(\Omega\) arrive from the vapour at a flux \(F\), diffuse with diffusivity \(D\), and desorb after a mean time \(\tau\). The diffusion length is \(x_s=\sqrt{D\tau}\). Next to a straight step at equilibrium the adatom density is \(n_{eq}\). The surface supersaturation is

\[
\sigma=\frac{F\tau}{n_{eq}}-1>0 .
\]

The step has height \(h\) and energy \(\gamma\) per length, the same in all directions. Steps exchange adatoms rapidly with both adjoining terraces. We take \(\sigma\ll1\) and treat the adatoms as an ideal lattice gas at low coverage. The symbol \(k\) is Boltzmann's constant and \(T\) the temperature.

## (a) What is the smallest island that can grow, and what does it cost to form?

**Solution.** Far from steps the density is \(F\tau=n_{eq}(1+\sigma)\). A unit passing from there into the crystal therefore gains \(\Delta\mu=kT\ln(1+\sigma)\simeq kT\sigma\). A disc of radius \(\rho\) and height \(h\) contains \(\pi\rho^2h/\Omega\) units, so its formation energy is

\[
G(\rho)=2\pi\rho\gamma-\frac{\pi\rho^2h\,kT\sigma}{\Omega}.
\]

Setting \(dG/d\rho=2\pi\gamma-2\pi\rho h\,kT\sigma/\Omega=0\) gives the critical radius

\[
\rho_c=\frac{\Gamma}{\sigma},\qquad \Gamma=\frac{\gamma\Omega}{h\,kT}.
\]

This is a maximum: smaller discs shrink and larger ones grow. Since \(h\,kT\sigma/\Omega=\gamma/\rho_c\), the barrier is

\[
G(\rho_c)=2\pi\gamma\rho_c-\pi\gamma\rho_c=\pi\gamma\rho_c .
\]

It grows as \(1/\sigma\). At low supersaturation new layers cannot nucleate at a useful rate, and growth needs a lasting source of steps, such as a dislocation.

## (b) How fast does a train of straight steps move?

Let the spacing be \(\lambda\), and let the steps move slowly enough for the adatom density to remain stationary between them.

**Solution.** On a terrace, diffusion, desorption and arrival balance. With \(F=n_{eq}(1+\sigma)/\tau\),

\[
D n''-\frac{n-n_{eq}}{\tau}+\frac{n_{eq}\sigma}{\tau}=0 .
\]

Write \(n=n_{eq}(1+\sigma c)\) and multiply by \(\tau/(n_{eq}\sigma)\). Then \(x_s^2c''-c+1=0\). With steps at \(x=\pm\lambda/2\), where fast exchange imposes \(c=0\), the even solution is

\[
c(x)=1-\frac{\cosh(x/x_s)}{\cosh(\lambda/2x_s)} .
\]

The flux into the right-hand step is

\[
-Dn'(\lambda/2)=\frac{Dn_{eq}\sigma}{x_s}\tanh\frac{\lambda}{2x_s}.
\]

Each step receives this amount from both sides. To advance at speed \(v_\infty\) it needs \(v_\infty h/\Omega\) units per length and time. Using \(D/x_s=x_s/\tau\),

\[
v_\infty=\frac{2\Omega n_{eq}x_s\sigma}{h\tau}\tanh\frac{\lambda}{2x_s}.
\]

For \(\lambda\gg x_s\) a step collects from a strip of width \(x_s\) on each side. For \(\lambda\ll x_s\) it collects the whole excess arriving on one terrace width. The stationary treatment is justified if \(v_\infty x_s/D\ll1\).

## (c) How does curvature change the speed, and when is a local law justified?

**Solution.** Enlarging a disc by \(\delta\rho\) adds \(2\pi\rho h\,\delta\rho/\Omega\) units and costs \(2\pi\gamma\,\delta\rho\) of edge energy. Each added unit thus costs \(\gamma\Omega/(h\rho)=kT\,\Gamma/\rho\). The equilibrium density beside the curved step rises to

\[
n_{eq}e^{\Gamma/\rho}\simeq n_{eq}(1+\Gamma/\rho).
\]

The excess that drives diffusion falls from \(n_{eq}\sigma\) to

\[
n_{eq}(\sigma-\Gamma/\rho)=n_{eq}\sigma(1-\rho_c/\rho).
\]

The diffusion equation is linear, so the flux falls by the same factor, provided the neighbouring steps are many \(x_s\) away or equally curved. If the geometry of capture is otherwise that of a straight step,

\[
v(\rho)=v_\infty\left(1-\frac{\rho_c}{\rho}\right).
\]

An isolated circular step tests that last condition. Put \(z=\rho/x_s\). For unit excess, the stationary fields are \(1-I_0(r/x_s)/I_0(z)\) inside and \(1-K_0(r/x_s)/K_0(z)\) outside, where \(I_0,K_0\) are modified Bessel functions. The slopes into the step, in units \(1/x_s\), add to

\[
\frac{I_1(z)}{I_0(z)}+\frac{K_1(z)}{K_0(z)}
=\frac{I_1K_0+K_1I_0}{I_0K_0}=\frac{1}{z\,I_0(z)K_0(z)},
\]

by the Wronskian \(I_1K_0+K_1I_0=1/z\). An isolated straight step has the sum 2, so the capture relative to it is

\[
g(z)=\frac{1}{2z\,I_0(z)K_0(z)} .
\]

For large \(z\), \(I_0K_0\to1/(2z)\) and \(g\to1\). The local law is therefore justified when the radii that matter, of order \(\rho_c\), greatly exceed \(x_s\).

## (d) What turn spacing does the local law select?

**Solution.** Measure lengths in \(\rho_c\) and speeds in \(v_\infty\). Describe the step by \(\theta(r)\) and let \(\psi=r\theta'(r)\). Its tangent is \((1,\psi)/\sqrt{1+\psi^2}\) in the \((\hat r,\hat\theta)\) basis, and its outward normal is \((\psi,-1)/\sqrt{1+\psi^2}\). Rigid rotation towards negative \(\theta\) at rate \(\omega\) has velocity \((0,-\omega r)\), so the normal speed is \(\omega r/\sqrt{1+\psi^2}\).

The curvature is the divergence of the normal:

\[
\kappa=\frac1r\frac{d}{dr}\frac{r\psi}{\sqrt{1+\psi^2}}
=\frac{\psi}{r\sqrt{1+\psi^2}}+\frac{\psi'}{(1+\psi^2)^{3/2}} .
\]

For a circle, \(\psi\to\infty\) gives \(\kappa=1/r\), which confirms the sign. Equating the normal speed to \(1-\kappa\) and multiplying by \((1+\psi^2)^{3/2}\) gives

\[
\psi'=(1+\psi^2)\left[\sqrt{1+\psi^2}-\omega r-\frac{\psi}{r}\right].
\]

Near the centre put \(\psi=ar\). Then \(a=1-a\), so \(a=1/2\), and the curvature there is \(2a=1\). The pinned end has the critical radius and stays at rest, as it must.

Far out, a regular spiral needs \(\psi\simeq\omega r\). A small deviation \(\delta\) from it obeys \(\delta'\simeq(1+\psi^2)\delta\) at leading order and grows rapidly. A solution started at the centre therefore runs away upwards if \(\omega\) is too small and downwards if it is too large. Integration shows the first behaviour at \(\omega=0.2\) and the second at \(\omega=0.5\); bisection between them gives

\[
\omega=0.330958\,\frac{v_\infty}{\rho_c}.
\]

A separate time integration of the same local law began with a straight pinned step. Once wound up, the step rotated at \(0.331\,v_\infty/\rho_c\), so the steady spiral is also reached dynamically from this start.

Far out \(\theta'\to\omega\), and successive turns are separated by

\[
\lambda=C\rho_c,\qquad C=\frac{2\pi}{0.330958}=18.985 .
\]

An Archimedean spiral with the correct central curvature has \(\theta=r/2\) throughout and would give \(4\pi\rho_c=12.566\,\rho_c\). It satisfies the local law at the centre but not along the whole curve.

## (e) Find the growth rate, its limits and its local exponent.

Take \(C\) as constant, and use the speed of the straight train from (b) for \(v_\infty\).

**Solution.** One rotation takes the time in which an outer turn travels \(\lambda\), namely \(\lambda/v_\infty\), and raises the face by \(h\). Hence

\[
R=\frac{hv_\infty}{\lambda}
=\frac{\Omega n_{eq}}{\tau}\,\sigma\,\frac{2x_s}{\lambda}\tanh\frac{\lambda}{2x_s}.
\]

Since \(\lambda=C\Gamma/\sigma\),

\[
\frac{\lambda}{2x_s}=\frac{s}{\sigma},\qquad s=\frac{C\Gamma}{2x_s},
\]

and therefore

\[
R=R_{eq}\frac{\sigma^2}{s}\tanh\frac{s}{\sigma},\qquad
R_{eq}=\frac{\Omega n_{eq}}{\tau}.
\]

For \(\sigma\ll s\), \(\tanh(s/\sigma)\to1\) and \(R\to R_{eq}\sigma^2/s\). The turns are far apart, so most of the excess arriving between them desorbs again. Step speed and step density are each proportional to \(\sigma\), which makes the rate quadratic.

For \(\sigma\gg s\), \(\tanh u=u-u^3/3+\dots\) gives

\[
R=R_{eq}\sigma\left(1-\frac{s^2}{3\sigma^2}+\dots\right).
\]

The limit \(R_{eq}\sigma=\Omega(F-n_{eq}/\tau)\) is arrival minus equilibrium desorption. Essentially all the excess is captured, and adding more steps gains little.

The two asymptotes meet at \(\sigma=s\), where the actual rate is \(\tanh1=0.7616\) times either one. To see how wide the change is, let \(u=s/\sigma\), so that \(d\ln u/d\ln\sigma=-1\). The local exponent is

\[
p=\frac{d\ln R}{d\ln\sigma}
=2-\frac{u}{\sinh u\cosh u}
=2-\frac{2u}{\sinh2u}.
\]

At \(\sigma=s\) it is 1.449, and it equals 1.5 at \(\sigma=0.919s\). It falls from 1.983 at \(0.3s\) to 1.070 at \(3s\), so the change takes about a decade in \(\sigma\).

## (f) How reliable is the law near \(\sigma=s\)?

Estimate the effect of the surrounding turns on the supersaturation at the centre.

**Solution.** From (d) and (e), \(\rho_c/x_s=(2/C)(s/\sigma)\). The condition \(\rho_c\gg x_s\) of part (c) becomes \(s/\sigma\gg C/2\simeq9.5\). The local law that fixed \(C\) is thus justified deep in the quadratic range, but not at the crossover. There the formula is an interpolation.

For an estimate, replace the next turn by a ring of radius \(\lambda\) held at equilibrium. The field inside is \(c=1-I_0(r/x_s)/I_0(\lambda/x_s)\), so in this ring model, which counts only the sink of the next turn, the central supersaturation is reduced to

\[
\sigma_0=\sigma\left[1-\frac{1}{I_0(\lambda/x_s)}\right].
\]

Keep \(C\) but use \(\sigma_0\) in the critical radius: \(\lambda=C\Gamma/\sigma_0\). With \(w=\lambda/2x_s\) this becomes

\[
w\left[1-\frac1{I_0(2w)}\right]=\frac{s}{\sigma},\qquad
R=R_{eq}\sigma\,\frac{\tanh w}{w}.
\]

For \(\sigma\gg s\), \(I_0(2w)\simeq1+w^2\), hence \(w^3\simeq s/\sigma\) and

\[
R\simeq R_{eq}\sigma\left[1-\frac13\left(\frac{s}{\sigma}\right)^{2/3}\right].
\]

The linear limit survives, because it needs close steps and not a particular spacing. The approach is much slower than the correction \(s^2/3\sigma^2\) of the simple law. In this estimate \(p=1.5\) is reached at \(0.717s\) instead of \(0.919s\).

The estimate is neither a bound nor a full solution for the spiral. It omits the change of capture \(g(z)\) on curved steps, and it omits the sink of the spiral's own inner arm. The second omission is large. For a rigidly rotating spiral the normal speed times the arc length in a radial interval \(dr\) is \(\omega r\,dr\), so the sink averaged over angle is uniform and equal to \(R/\Omega\) per area. The density at the centre depends only on this average, so the excess there is exactly \(\sigma(1-R/R_{eq}\sigma)\), well below \(\sigma_0\) near the crossover. The relation between central curvature and spacing changes as well. Solving the steady spiral with the full stationary diffusion field gives rates of 1.01, 0.98, 0.79 and 0.82 times the simple law at \(\sigma/s=0.1\), 0.3, 1 and 3. Near and above the crossover the ring therefore gives the right direction of the change but understates it.

## (g) Apply the result to sublimation epitaxy of silicon carbide.

Take 4H-SiC at 2300 K with \(\sigma=0.02\) and steps one \(c\)-period high. The example adopts as inputs, not as precise data, \(a=0.308\) nm, \(h=1.01\) nm, \(\gamma=6\) eV/nm, \(x_s=150\) nm, \(n_{eq}=0.1\) nm\(^{-2}\) and an equilibrium pressure of 0.02 Torr. One effective species with the mass of silicon, 28.09 u, is assumed to limit growth, and every arriving unit sticks.

**Solution.** The period contains four Si-C bilayers, so the volume per pair is \(\Omega=(\sqrt3/2)a^2h/4=0.02074\) nm\(^3\). With \(kT=0.1982\) eV,

\[
\Gamma=\frac{6.0\times0.02074}{1.01\times0.1982}\ \text{nm}=0.622\ \text{nm},
\]

\[
s=\frac{18.985\times0.6218}{2\times150}=0.0394 .
\]

The equilibrium flux \(p_{eq}/\sqrt{2\pi mkT}\) is \(2.764\times10^{18}\) cm\(^{-2}\) s\(^{-1}\). It equals \(n_{eq}/\tau\), so \(R_{eq}\), the product of \(\Omega\) and this flux, is 2064 µm/h. The critical radius is \(0.6218/0.02=31.1\) nm and the spacing \(18.985\times31.09=590\) nm. With \(s/\sigma=1.967\),

\[
R=2064\times\frac{0.02^2}{0.03935}\times\tanh(1.967)\ \text{µm/h}=20.2\ \text{µm/h}.
\]

The exponent of the simple law is 1.85. The overlap estimate of (f) lowers it to about 1.7 and the spiral solved with the full diffusion field to about 1.6, so growth is already leaving the quadratic range. Holding the other parameters fixed and varying \(\sigma\) gives the table, where \(R_o\) is the overlap estimate of (f).

| \(\sigma/s\) | \(R\) (µm/h) | \(p\) | \(R_o/R\) |
|---:|---:|---:|---:|
| 0.1 | 0.81 | 2.00 | 1.00 |
| 0.3 | 7.3 | 1.98 | 0.99 |
| 1 | 62 | 1.45 | 0.85 |
| 3 | 235 | 1.07 | 0.86 |
| 10 | 809 | 1.01 | 0.93 |

Overlap lowers the estimated rate by 15% at \(\sigma=s\) and still by 7% at \(10s\). At the working point it lowers the rate by 6% and widens the spacing to 636 nm; the central excess is \(0.93\sigma\) in the ring model. Here \(\rho_c/x_s=0.207\), and an isolated circular step of radius \(\rho_c\) would capture 39% more per unit length than a straight one at equal excess. The spiral solved with the full diffusion field, which includes this effect, has at the working point a rate 11% below the simple law, a spacing of about 680 nm and a central excess of \(0.57\sigma\); at \(\sigma=s\) its rate is 21% below. With this and the rough inputs, only the order of magnitude of \(R\) has physical weight; the further digits serve to check the arithmetic.

**Logarithmic driving force.** Replacing \(\sigma\) by \(\ln(1+\sigma)\simeq\sigma(1-\sigma/2)\) in \(\rho_c\) changes the spacing but not the excess flux. At fixed excess flux \(R\) varies as the power \(p-1\) of the driving force, so the relative change is about \(-(p-1)\sigma/2\). It is \(-0.8\%\) at the working point and \(-0.1\%\) at \(10s\), where \(\sigma=0.39\) but the rate of the simple law hardly depends on spacing; in the overlap estimate the change at \(10s\) is about \(-1\%\). Keeping \(e^{\Gamma/\rho}\) unexpanded also alters the local law at the same order in \(\sigma\): it raises the rotation rate to \(0.3324\,v_\infty/\rho_c\) at the working point, so the net change of the simple law there is about \(-0.5\%\).

**Finite exchange.** Let the flux into a step be \((D/d)(n-n_{eq})\), with kinetic length \(d\). Putting \(c=1-A\cosh(x/x_s)\) into this condition multiplies the captured flux by \([1+(d/x_s)\tanh(\lambda/2x_s)]^{-1}\). If the last hop, of length about \(a\), has an extra barrier \(E\), hops into and out of the step are both slowed by \(e^{-E/kT}\). The net flux is then \((D/a)e^{-E/kT}(n-n_{eq})\), so \(d\simeq a\,e^{E/kT}\), to within about one hop length. An assumed \(E=0.30\) eV gives \(d=a\,e^{0.30/0.1982}=1.4\) nm and a loss below 1% at fixed spacing.

**Dislocation strain.** The shear strain at distance \(r\) is \(h/2\pi r\). With a rough shear modulus \(G_s=190\) GPa, the elastic energy per unit, \(\tfrac12G_s(h/2\pi r)^2\Omega\), is 8% of \(kT\sigma\) at \(r=\rho_c\). It varies as \(1/r^2\) and equals \(kT\sigma\) at 9 nm. The model does not describe the spiral's innermost part; the resulting change of rotation rate is not computed. Since \(\rho_c\propto1/\sigma\), the ratio at \(r=\rho_c\) grows in proportion to \(\sigma\): it is about one half at \(3s\) and 1.6 at \(10s\). The last two rows of the table therefore illustrate the formula rather than the real spiral centre.

**Nucleation and step motion.** For an island of full step height the barrier \(\pi\gamma\rho_c\) is 586 eV, or about 2960 \(kT\). Thinner islands cost less: if the step energy is proportional to the height, \(\rho_c\) is unchanged and an island one bilayer high has a quarter of this barrier, about 740 \(kT\). Island nucleation is therefore negligible here. The number \(v_\infty x_s/D\) is \(7.9\times10^{-5}\), which supports the stationary treatment.

**Step fluctuations.** A short segment of length \(b\) with small slope \(m\) costs \(\gamma bm^2/2\). Equipartition gives \(\langle m^2\rangle=kT/(\gamma b)\). Each segment contributes \(b^2\langle m^2\rangle=bkT/\gamma\) to the squared displacement, and \(\ell/b\) independent segments give \(kT\ell/\gamma\). For \(\ell=590\) nm the rms wander of a free equilibrium step is 4.4 nm, below 1% of the turn spacing.

**Comparison with practice.** Growth spirals at screw dislocations are known on silicon carbide, and rates of tens of micrometres per hour are of the right order for sublimation epitaxy. Among the uncertain inputs are \(\gamma\) and \(x_s\): at fixed \(R_{eq}\) and \(\sigma\), the quadratic rate scales as \(x_s/\gamma\). At the working point, which is not fully in the quadratic range, a factor of two in either changes the rate of the simple law by a factor of 1.6 to 1.9. Real vapour contains several silicon and carbon species, and steps may bunch. On a wafer cut a few degrees off axis the cut itself supplies steps, which breaks the assumption that the spiral supplies them. If the off-cut steps are much closer than \(x_s\), this model gives \(R_{eq}\sigma=2064\times0.02=41\) µm/h at the same \(\sigma\), about twice the spiral rate. The crossover law is meant for faces so nearly on-axis that the dislocation is the dominant step source. This is a strict condition: at the working point the spiral's own mean slope \(h/\lambda\) is only about 0.1 degree. The numerical output lists the remaining intermediate values.

## Computed results

```
spiral rotation rate, shooting = 0.330958 v_inf/rho_c
spiral rotation rate, time run = 0.33096 v_inf/rho_c
turn spacing C = 18.985 rho_c; Archimedean 12.566 rho_c
temperature = 2300 K; kT = 0.1982 eV
lattice a = 0.308 nm; step height = 1.01 nm
volume per Si-C pair = 0.02074 nm^3
step energy = 6.0 eV/nm
diffusion length = 150 nm
equilibrium adatom density = 0.10 nm^-2
equilibrium pressure = 0.020 Torr
mass of effective species = 28.09 u
equilibrium flux = 2.764e+18 cm^-2 s^-1
adatom lifetime = 3.618 us
surface diffusivity = 6.219e-05 cm^2/s
R_eq = 2064.1 um/h
capillary length Gamma = 0.6218 nm
characteristic supersaturation s = 0.03935
working supersaturation = 0.020; s/sigma = 1.9673
critical radius = 31.09 nm
turn spacing = 590.2 nm
step velocity = 3.275 um/s
growth rate = 20.18 um/h
local exponent = 1.8461
rate at sigma=s over either asymptote = 0.7616
exponent 1.5 at sigma/s = 0.9186
same with turn overlap: sigma/s = 0.7167
table: sigma/s, sigma, R (um/h), exponent,
  R_overlap/R, exponent_overlap, R_log-drive/R
   0.1 0.00393     0.812 2.0000 1.0000 2.0000 0.9980
   0.3 0.01180     7.291 1.9830 0.9924 1.9387 0.9942
   1.0 0.03935    61.854 1.4486 0.8497 1.3644 0.9912
   3.0 0.11804   235.008 1.0704 0.8639 1.1373 0.9958
  10.0 0.39347   809.463 1.0066 0.9298 1.0537 0.9987
neglected effects at the working supersaturation:
overlap: R ratio = 0.9377
overlap: spacing = 635.9 nm
log drive: R ratio = 0.9916
rho_c/x_s = 0.2073
circular-step capture factor = 1.389
extra attachment barrier = 0.30 eV
step kinetic length = 1.399 nm
step capture lost by finite exchange = 0.89 %
shear modulus = 190 GPa
strain energy/drive at rho_c = 8.30 %
radius where strain equals drive = 8.95 nm
nucleation barrier = 586.0 eV = 2957 kT
step-motion number v*x_s/D = 7.90e-05
rms wander over one spacing = 4.42 nm
```
